# Why does window glass break easily if Si-O bonds are strong?

**Question**

Ordinary window glass breaks at a tensile stress of roughly 50 MPa. Yet Si-O bonds are said to be strong, and estimates based on them give strengths in gigapascals. If a solid breaks when its bonds break, doesn't the low breaking stress show that the bonds in window glass are weak? If tiny surface flaws are to blame, how deep must they be, and how can a small applied stress break a strong bond?

**Answer**

For a bar pulled along its length, the breaking stress is the load divided by the whole cross-section. For a bent pane, it is the tension at the surface, calculated as if the glass had no flaws. In both cases it describes the stress on the bonds only if neighbouring bonds share the load evenly. I first calculate the strength for even sharing, then for the same bonds with a crack.

**Strength without a flaw**

Let \(N_b\) be the number of Si-O bonds per volume, \(b\) their length and \(D\) the energy needed to break one. A bond at angle \(\theta\) to the normal of a plane crosses that plane if its centre lies in a layer of thickness \(b|\cos\theta|\). For random directions the mean of \(|\cos\theta|\) is 1/2, so the number of bonds cut per area and the work of separation per area are

\[
n=\frac{N_b b}{2},\qquad W=nD .
\]

I take rough values for soda-lime glass: density 2500 kg/m³, 72% SiO₂ by mass, \(b=0.162\) nm and \(D=4.6\) eV. The density and composition give 18.04 Si atoms per nm³. With four bonds per Si, \(N_b=72.2\) nm⁻³. Then

\[
n=\tfrac12(72.2)(0.162)=5.85\ \text{nm}^{-2},\qquad W=4.31\ \text{J/m}^2 .
\]

This is an estimate for a flat cut. A real crack can choose its path, and the other bonds in the glass are not counted. Also, in a typical soda-lime composition about a fifth of the Si-O bonds end on non-bridging oxygens and need not break; counting only the rest would give \(W\approx3.5\) J/m².

Now pull two neighbouring layers apart by an extra distance \(\delta\). I use an effective law for the layers: its total energy comes from the bond count and its initial stiffness from the measured modulus. Since the modulus includes changes of bond angle, this is not the stretching curve of a single Si-O bond, which is much stiffer. A Morse energy per area, and the traction that follows from it, are

\[
\Phi=W(1-e^{-\alpha\delta})^2,\qquad
T=\frac{d\Phi}{d\delta}=2W\alpha\left(e^{-\alpha\delta}-e^{-2\alpha\delta}\right).
\]

For small \(\delta\), \(T=2W\alpha^2\delta\). With layer spacing \(d_0\) the strain is \(\delta/d_0\), so Hooke's law gives \(T=E\delta/d_0\), where \(E\) is Young's modulus and the sides are taken as free to contract. Equating the two,

\[
\alpha=\sqrt{\frac{E}{2Wd_0}} .
\]

Put \(q=e^{-\alpha\delta}\). The factor \(q-q^2\) is largest at \(q=1/2\), where it equals 1/4. The flaw-free strength is therefore

\[
\sigma_{\rm th}=\frac{\alpha W}{2}=\frac12\sqrt{\frac{EW}{2d_0}} .
\]

With \(E=70\) GPa and \(d_0=0.30\) nm this is 11.2 GPa. To see how much the shape of the law matters, take \(T=(W\delta/\ell^2)e^{-\delta/\ell}\), which has the same \(W\). The same initial stiffness requires \(W/\ell^2=E/d_0\). Its peak, at \(\delta=\ell\), is \(\sqrt{EW/d_0}/e=11.7\) GPa, where \(e\) is the base of natural logarithms. These two laws have similar shapes. A half-sine law, \(T=\sigma_m\sin(\pi\delta/\lambda)\) for \(0<\delta<\lambda\), has \(W=2\sigma_m\lambda/\pi\) and initial slope \(\pi\sigma_m/\lambda\). Setting that slope to \(E/d_0\) gives \(\sigma_m=\sqrt{EW/(2d_0)}=22.4\) GPa. The shape can thus change the estimate by a factor of two, but all three strengths are hundreds of times the ordinary breaking stress.

**The same bonds with a crack**

Consider a thin elastic plate under remote tension \(\sigma\) along \(y\), with a sharp crack on \(y=0\), \(|x|<a\). Let \(Z(z)\) be an analytic function of \(z=x+iy\), and let \(\tilde Z'=Z\). For Poisson ratio \(\nu\), try the displacements

\[
Eu=(1-\nu)\,{\rm Re}\tilde Z-(1+\nu)y\,{\rm Im}Z,
\]
\[
Ev=2\,{\rm Im}\tilde Z-(1+\nu)y\,{\rm Re}Z .
\]

Differentiate with \(\partial_y{\rm Re}Z=-{\rm Im}Z'\) and \(\partial_y{\rm Im}Z={\rm Re}Z'\), and insert the strains in Hooke's law for plane stress:

\[
\sigma_{xx}={\rm Re}Z-y\,{\rm Im}Z',\quad
\sigma_{yy}={\rm Re}Z+y\,{\rm Im}Z',\quad
\sigma_{xy}=-y\,{\rm Re}Z' .
\]

These satisfy equilibrium. In the \(x\) direction, for example,

\[
\partial_x\sigma_{xx}+\partial_y\sigma_{xy}
=({\rm Re}Z'-y\,{\rm Im}Z'')+(-{\rm Re}Z'+y\,{\rm Im}Z'')=0,
\]

and the \(y\) equation cancels in the same way.

Choose \(Z=\sigma z/\sqrt{z^2-a^2}\). On the crack \(Z\) is imaginary, so its faces carry no traction. Far away \(Z\to\sigma\), which gives the required \(\sigma_{yy}\) and an unwanted uniform \(\sigma_{xx}=\sigma\). Subtracting that uniform stress changes neither the traction nor \(v\) on \(y=0\). Since \(\tilde Z=\sigma\sqrt{z^2-a^2}\), the upper face moves by \(v=(2\sigma/E)\sqrt{a^2-x^2}\). The lower face moves oppositely, so the opening is

\[
\Delta(x)=\frac{4\sigma}{E}\sqrt{a^2-x^2}.
\]

To close the crack, raise the face tractions from zero to \(\sigma\) while the opening falls linearly to zero. The work required, per plate thickness, is the energy that the crack released:

\[
U=\frac12\int_{-a}^{a}\sigma\Delta\,dx
=\frac12\,\sigma\,\frac{4\sigma}{E}\,\frac{\pi a^2}{2}
=\frac{\pi\sigma^2a^2}{E}.
\]

Increasing \(a\) advances two tips, so the energy released per new crack area at each tip is

\[
G=\frac12\frac{dU}{da}=\frac{\pi\sigma^2a}{E}.
\]

Growth can pay for the broken bonds when \(G=W\). At fixed load \(G\) rises with \(a\), so growth then runs away.

A surface crack of depth \(a\) is half of this problem, with one change: the cut side \(x=0\) must be free of normal stress. For a crack small compared with the plate, this multiplies \(G\) by a number \(Y^2\). A finite-element calculation gave \(Y=1.121\). For buried cracks of two lengths, the same method gave 0.994 and 1.002 times the formula for \(G\). Thus

\[
\sigma_f=\frac1Y\sqrt{\frac{EW}{\pi a}} .
\]

**How deep must the flaw be?**

Solve for \(a\), using \(\sqrt{EW}=0.549\) MPa m\(^{1/2}\) and \(\sigma_f=50\) MPa:

\[
a=\frac1\pi\left(\frac{0.549}{1.121\times50}\right)^2\text{m}
\approx 3.05\times10^{-5}\ \text{m}\approx30\ \mu\text{m}.
\]

For these inputs and a long surface crack, the flaw is thus tens of micrometres deep. In this model a 1 µm crack leaves 276 MPa, a 10 µm crack 87 MPa and a 100 µm crack 28 MPa.

Dividing the two strengths shows what the low value measures:

\[
\frac{\sigma_f}{\sigma_{\rm th}}
=\frac{2}{Y}\sqrt{\frac{EW}{\pi a}}\sqrt{\frac{2d_0}{EW}}
=\frac2Y\sqrt{\frac{2d_0}{\pi a}}\approx0.0045 .
\]

The bond energy has cancelled. At fixed \(E\), \(d_0\) and \(a\), stronger bonds raise both strengths in proportion to \(\sqrt W\); the large gap between them comes from the ratio of crack depth to atomic spacing. The formula needs \(a\gg d_0\). It would reach \(\sigma_{\rm th}\) at \(a=8d_0/(\pi Y^2)\), about two layer spacings, where a continuum crack no longer has a clear meaning.

**How does 50 MPa break a strong bond?**

The crack concentrates the load. At a small distance \(r\) ahead of a buried tip, \(Z\) gives \(\sigma_{yy}\approx\sigma\sqrt{a/(2r)}\). In the elastic solution this grows without bound towards the tip. In the solid, the finite strength of the bonds limits it.

That limit can be included by joining two elastic half-planes with a row of effective bonds that follow the Morse law above. For the upper half-plane take \(Z=pe^{ikz}\), \(k>0\). On its edge the stress is \(p\cos kx\) and \(v=-(2p/Ek)\cos kx\). The opening is \(2v\), so an opening wave of amplitude \(\delta_k\) changes the traction by \(-(Ek/4)\delta_k\). Force balance along the row reads

\[
\sigma-\frac E4|k|\delta=T(\delta),
\]

where \(|k|\) multiplies each Fourier component of \(\delta\), and \(T=0\) on the crack. I placed the bonds a distance \(d_0\) apart along the row and followed the numerical solution through its maximum load:

- Half-length 6 nm: maximum load 3.53 GPa; Griffith formula 4.00 GPa.
- Half-length 12 nm: 2.60 GPa; formula 2.83 GPa.
- Half-length 24 nm: 1.89 GPa; formula 2.00 GPa.

At these maxima the most heavily loaded bonds carry 10.7 to 11.2 GPa, close to their limit, although the remote stress is much lower. The spread comes from how the discrete bonds sample the peak of the law; at half the spacing all three cases give 11.1 to 11.2 GPa. The shortfall from the formula shrinks from 12% to 6%. It contains both the finite range of the bonds and the influence of neighbouring cracks, since the row repeats every ten half-lengths; the neighbours account for about 2 percentage points. A period of 40 half-lengths raises the 6 nm load to 3.61 GPa (shortfall 10%), and a period of 20 half-lengths lowers the 24 nm shortfall to 4%. Going from 24 nm to 30 µm relies on the continuum formula.

**Could weak bonds explain 50 MPa instead?**

Suppose the glass had no flaws and \(\sigma_{\rm th}\) itself were 50 MPa, with \(n\) and \(d_0\) unchanged. If \(E\) is also held fixed, \(\sigma_{\rm th}\propto\sqrt D\), and the bond energy would have to be

\[
4.6\ \text{eV}\times(0.00446)^2\approx0.09\ \text{meV}.
\]

If the range \(1/\alpha\) of the effective law is held fixed instead, \(\sigma_{\rm th}\propto D\) and the energy would be 21 meV. The modulus \(E=2W\alpha^2d_0\) would then fall to 0.31 GPa, in conflict with the stiffness of glass. Both energies are below \(k_BT=25\) meV at 293 K, so such bonds could not be expected to hold a rigid network together.

**How far to trust the 30 µm**

The inputs are typical of window glass, whose breaking stress is commonly tens of MPa and depends on the surface. Carefully protected fresh silica fibres reach several GPa, which fits the flaw explanation. The inferred depth, however, is an order of magnitude, for these reasons:

- *Toughness.* A rough measured value is 0.75 MPa m\(^{1/2}\), against 0.549 from the bond count. Since \(a\) varies as toughness squared, the depth becomes 57 µm.
- *Plane strain.* The formula above is for a thin plate. For a long surface scratch in a pane, plane strain replaces \(E\) by \(E'=E/(1-\nu^2)\). With \(\nu=0.22\) and \(W\) fixed, the strength rises by 2.5%.
- *Crack shape.* A buried penny-shaped crack of radius \(a\) opens by \((8\sigma/\pi E')\sqrt{a^2-r^2}\). A numerical Hankel integral at \(r/a=0\), 0.3 and 0.7 confirmed, within 2%, that this profile corresponds to uniform pressure. The released energy is \(8\sigma^2a^3/(3E')\). Dividing its derivative by \(2\pi a\) gives \(G=4\sigma^2a/(\pi E')\), so the same strength needs \(\pi^2/4=2.47\) times the size of a long buried crack in plane strain.
- *Moist air.* Water lets a crack grow slowly at loads below the one that causes sudden fracture. Take a growth speed \(v_0(\sigma/\sigma_f)^{16}\), with \(\sigma_f\) evaluated at the current depth and a rough \(v_0=1\) mm/s. If \(f\) is the initial \(\sigma/\sigma_f\), integrating from depth \(a\) to instability at \(a/f^2\) gives the lifetime
\[
t=\frac{2a}{14v_0}\left(f^{-16}-f^{-2}\right).
\]
For \(t=60\) s and the 30 µm crack, \(f=0.55\): it fails at 28 MPa instead of 50 MPa. A shallower initial flaw can therefore explain a slow 50 MPa failure: with this growth law, failure in 60 s at 50 MPa needs a depth of about 8 µm.

Compressive stress built into the surface, as in tempered glass, is also left out. If it is uniform over the flaw depth, the applied tension must first cancel it, and the breaking stress rises by that amount.

A low breaking stress is thus evidence about the worst loaded flaw and its surroundings. The modulus, the fracture energy and the strength of a nearly flawless specimen say more about the bonds. The modulus also depends on how easily bond angles change, and even the fracture energy is not a direct measure of bond energy: in plane stress, the measured toughness above corresponds to \(K^2/E\approx8.0\) J/m², where \(K\) is the toughness, against 4.31 J/m² from the bond count. The remaining figures are in the numerical output below.

## Table of computed values

```
Rough inputs for soda-lime window glass
Young modulus: 70 GPa
Density: 2500 kg/m3
SiO2 mass fraction: 72 percent
SiO2 molar mass: 60.08 g/mol
Si-O length: 0.162 nm
Si-O bond energy: 4.6 eV
Layer spacing: 0.30 nm
Ordinary breaking stress: 50 MPa
Bond estimate
Silicon number density: 18.04 nm^-3
Si-O bond number density: 72.2 nm^-3
Bonds crossing a plane: 5.85 nm^-2
Random-segment crossing factor: 0.5012 (no unit)
Work of separation W: 4.31 J/m2
Surface energy gamma: 2.15 J/m2
Morse inverse range: 5.20 nm^-1
Flaw-free strength, Morse law: 11.21 GPa
Flaw-free strength, other law: 11.66 GPa
Crack calculation
Finite-element G/(pi sigma^2 a/E), a=1: 0.9943
Finite-element G/(pi sigma^2 a/E), a=2: 1.0016
Free-surface factor Y: 1.121 (no unit)
Bond-only toughness: 0.549 MPa m^0.5
Flaw depth for breaking stress: 30.5 um
Breaking/flaw-free stress: 0.00446 (no unit)
Strength at depth 0.1 um: 873.8 MPa
Strength at depth 1 um: 276.3 MPa
Strength at depth 10 um: 87.4 MPa
Strength at depth 100 um: 27.6 MPa
Bond row with a buried crack
Half-length 6 nm: load 3.531 GPa
  Griffith 4.000; peak bond 11.17 GPa
Half-length 12 nm: load 2.602 GPa
  Griffith 2.828; peak bond 10.89 GPa
Half-length 24 nm: load 1.888 GPa
  Griffith 2.000; peak bond 10.66 GPa
If weak bonds, not flaws, were responsible
Bond energy at fixed modulus: 0.0915 meV
Bond energy at fixed range: 20.52 meV
Modulus at fixed range: 0.312 GPa
Thermal energy at 293 K: 25.25 meV
Effects omitted from the main estimate
Plane-strain strength factor: 1.0251
Rough measured toughness: 0.75 MPa m^0.5
Depth using that toughness: 57.0 um
Buried penny/long-crack depth factor: 2.467
Moist-growth exponent, rough: 16 (no unit)
Growth speed at critical K, rough: 1.0 mm/s
Load duration: 60 s
Moist/inert strength: 0.551 (no unit)
Moist strength, same flaw: 27.6 MPa
```
